# Infrared Absorption of a Thin Polar Film, Free-Standing and on Metal: a numerical check

```python
"""
Berreman effect: absorption of p-polarized light by a thin polar film.

Result under test, to first order in the film thickness d (k = w/c):
  film on an ideal metal: A = 4 k d sin^2/cos * Im(-1/eps)      -> LO line only
  free-standing film:     A = k d [cos * Im eps + sin^2/cos * Im(-1/eps)]
                                                              -> TO and LO lines
Also tested: saturation, radiative width, the mirror-symmetry identity of the
free film, and the small TO remainder on ideal and real metals.

Symbols: w = photon energy (Ry), TO and LO = phonon energies (Ry),
GAMMA = damping (Ry), EPS_INF = high-frequency dielectric constant,
D = thickness (bohr), ANGLE = angle of incidence, C = 2/alpha = speed of light.
Fields vary as exp(-i w t); H is the magnetic field scaled to the units of E.
The numerical side integrates Maxwell's equations with matrix exponentials.
"""
import numpy as np
from scipy import constants
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

C = 2.0 / constants.fine_structure
BOHR_NM = constants.physical_constants["Bohr radius"][0] * 1e9
RY_CM = constants.physical_constants["Rydberg constant"][0] / 100.0

TO, LO, GAMMA, EPS_INF = 0.004, 0.005, 0.0001, 4.0
D, ANGLE = 200.0, np.radians(60.0)
EPS_METAL = -10000.0 + 5000.0j
SPLIT = LO**2 - TO**2
IDEAL_METAL = np.array([0.0, 1.0], complex)      # (E_x, H) with E_x = 0
MAGNETIC_MIRROR = np.array([1.0, 0.0], complex)  # (E_x, H) with H = 0


def epsilon(w):
    return EPS_INF * (1 + SPLIT / (TO**2 - w**2 - 1j * GAMMA * w))


def loss(w):
    return (-1 / epsilon(w)).imag


def to_front(w, angle, thickness):
    """Carry (E_x, H) from the back of a layer to its front."""
    eps, s2 = epsilon(w), np.sin(angle)**2
    generator = 1j * w / C * np.array([[0, 1 - s2 / eps], [eps, 0]])
    return expm(-generator * thickness)


def field_ratio(w, angle, thickness, back):
    e_front, h_front = to_front(w, angle, thickness) @ back
    return e_front / (h_front * np.cos(angle))


def reflection(w, angle, thickness, back):
    ratio = field_ratio(w, angle, thickness, back)
    return (1 - ratio) / (1 + ratio)


def absorb_backed(w, angle=ANGLE, thickness=D, back=IDEAL_METAL):
    return 1 - abs(reflection(w, angle, thickness, back))**2


def free_amplitudes(w, angle, thickness):
    back = np.array([np.cos(angle), 1.0], complex)
    e_front, h_front = to_front(w, angle, thickness) @ back
    t = 2 / (h_front + e_front / np.cos(angle))
    return h_front * t - 1, t


def absorb_free(w, angle=ANGLE, thickness=D):
    r, t = free_amplitudes(w, angle, thickness)
    return 1 - abs(r)**2 - abs(t)**2


def joule_heat(w, angle, thickness, back):
    """Heat from E_x and from E_z in the film, per incident power."""
    eps, cosine = epsilon(w), np.cos(angle)
    e_front, h_front = to_front(w, angle, thickness) @ back
    incident = (h_front + e_front / cosine) / 2
    nodes, weights = np.polynomial.legendre.leggauss(8)
    heat = np.zeros(2)
    for node, weight in zip(nodes, weights):
        e_x, h = to_front(w, angle, thickness * (node + 1) / 2) @ back
        e_z = -np.sin(angle) * h / eps
        heat += weight * thickness / 2 * np.array([abs(e_x)**2, abs(e_z)**2])
    return heat * w / C * eps.imag / (cosine * abs(incident)**2)


def absorb_s_on_metal(w, angle, thickness):
    """s polarization: fields (E_y, H_x), with E_y = 0 at the metal."""
    generator = -1j * w / C * np.array(
        [[0, 1], [epsilon(w) - np.sin(angle)**2, 0]])
    e_front, h_front = expm(-generator * thickness) @ IDEAL_METAL
    ratio = -h_front / (np.cos(angle) * e_front)
    return 1 - abs((1 - ratio) / (1 + ratio))**2


def find_peak(function, center):
    found = minimize_scalar(lambda w: -function(w), method="bounded",
                            bounds=(center - GAMMA, center + GAMMA),
                            options={"xatol": 1e-6 * GAMMA})
    return found.x, -found.fun


def count_maxima(function):
    values = np.array([function(w) for w in np.linspace(0.003, 0.006, 3001)])
    middle = values[1:-1]
    return int(np.sum((middle > values[:-2]) & (middle >= values[2:])))


def check(value, expected, relative):
    assert abs(value - expected) <= relative * abs(expected), (value, expected)


# Exact line shapes of w*Im(-1/eps) and w*Im(eps).
for w in (0.0035, TO, 0.0045, LO, 0.0055):
    x_lo = (LO**2 - w**2) / (GAMMA * w)
    x_to = (TO**2 - w**2) / (GAMMA * w)
    check(w * loss(w), SPLIT / (EPS_INF * GAMMA * (1 + x_lo**2)), 1e-9)
    check(w * epsilon(w).imag, EPS_INF * SPLIT / (GAMMA * (1 + x_to**2)), 1e-9)

# First-order laws in the limit of vanishing thickness (a mathematical limit).
tiny = D / 1000
for angle in np.radians([30.0, 60.0, 75.0]):
    oblique = np.sin(angle)**2 / np.cos(angle)
    for w in (0.0035, TO, 0.0045, LO, 0.0055):
        kd_tiny = w * tiny / C
        check(absorb_backed(w, angle, tiny), 4 * kd_tiny * oblique * loss(w), 1e-3)
        check(absorb_free(w, angle, tiny),
              kd_tiny * (np.cos(angle) * epsilon(w).imag + oblique * loss(w)), 1e-3)

# Mirror symmetry: half of the free film is the metal-backed problem.
for w in (TO, 0.0045, LO):
    r, t = free_amplitudes(w, ANGLE, D)
    r_electric = reflection(w, ANGLE, D / 2, IDEAL_METAL)
    r_magnetic = reflection(w, ANGLE, D / 2, MAGNETIC_MIRROR)
    assert abs(r + t - r_electric) < 1e-11
    assert abs(r - t - r_magnetic) < 1e-11

# Metal-backed film: position, height and width of the LO line.
cosine, sine2 = np.cos(ANGLE), np.sin(ANGLE)**2
g = D / C * sine2 / cosine * SPLIT / (EPS_INF * GAMMA)
metal_w, metal_a = find_peak(absorb_backed, LO)
assert abs(metal_w - LO) < 0.01 * GAMMA
check(metal_a, 4 * g / (1 + g)**2, 1e-3)
low = brentq(lambda w: absorb_backed(w) - metal_a / 2, LO - 3 * GAMMA, metal_w,
             xtol=1e-13)
high = brentq(lambda w: absorb_backed(w) - metal_a / 2, metal_w, LO + 3 * GAMMA,
              xtol=1e-13)
width = high - low
check(width, GAMMA * (1 + g), 1e-3)

# Free film: two lines with their saturated heights.
u_to = D / (2 * C) * cosine * EPS_INF * SPLIT / GAMMA
u_lo = g / 2
free_to_w, free_to_a = find_peak(absorb_free, TO)
free_lo_w, free_lo_a = find_peak(absorb_free, LO)
assert abs(free_to_w - TO) < 0.01 * GAMMA
assert abs(free_lo_w - LO) < 0.01 * GAMMA
kd_to, kd_lo = TO * D / C, LO * D / C
tail_at_to = kd_to * sine2 / cosine * loss(TO)
tail_at_lo = kd_lo * cosine * epsilon(LO).imag
check(absorb_free(TO), 2 * u_to / (1 + u_to)**2 + tail_at_to, 1e-3)
check(absorb_free(LO), 2 * u_lo / (1 + u_lo)**2 + tail_at_lo, 1e-3)

# Number of maxima: one on the metal, two for the free film, one at normal incidence.
maxima_metal = count_maxima(absorb_backed)
maxima_free = count_maxima(absorb_free)
maxima_normal = count_maxima(lambda w: absorb_free(w, 0.0))
assert (maxima_metal, maxima_free, maxima_normal) == (1, 2, 1)

# Which field component heats the free film at each line.
vacuum_back = np.array([cosine, 1.0], complex)
heat_to = joule_heat(TO, ANGLE, D, vacuum_back)
heat_lo = joule_heat(LO, ANGLE, D, vacuum_back)
check(heat_to.sum(), absorb_free(TO), 1e-8)
check(heat_lo.sum(), absorb_free(LO), 1e-8)
share_x_to = heat_to[0] / heat_to.sum()
share_z_lo = heat_lo[1] / heat_lo.sum()
assert share_x_to > 0.99 and share_z_lo > 0.97

# TO remainder on an ideal metal, third order in thickness.
first_order_to = 4 * kd_to * sine2 / cosine * loss(TO)
remainder = 4 * field_ratio(TO, ANGLE, D, IDEAL_METAL).real - first_order_to
remainder_formula = (4 / 3 * kd_to**3 / cosine
                     * (epsilon(TO).imag - sine2**2 * loss(TO)))
check(remainder, remainder_formula, 1e-3)
s_to = absorb_s_on_metal(TO, ANGLE, D)
s_lo = absorb_s_on_metal(LO, ANGLE, D)
check(s_to, 4 / 3 * kd_to**3 * cosine * epsilon(TO).imag, 1e-3)
check(s_lo, 4 / 3 * kd_lo**3 * cosine * epsilon(LO).imag, 1e-3)

# Real metal: LO line survives, tangential field leaves a weak TO contribution.
Z = np.sqrt(EPS_METAL - sine2) / EPS_METAL
real_back = np.array([Z, 1.0], complex)
real_w, real_a = find_peak(lambda w: absorb_backed(w, back=real_back), LO)
assert abs(real_w - LO) < 0.01 * GAMMA
bare_ratio = Z / cosine
bare_a = 1 - abs((1 - bare_ratio) / (1 + bare_ratio))**2
heat_real_to = joule_heat(TO, ANGLE, D, real_back)
tangential_formula = (kd_to / cosine * abs(2 / (1 + Z / cosine))**2
                      * epsilon(TO).imag
                      * (abs(Z)**2 - kd_to * Z.imag + kd_to**2 / 3))
# The formula omits the film's feedback on the fields, here a net effect near 0.1 percent.
check(heat_real_to[0], tangential_formula, 0.02)

# Ideal metal: nearly complete absorption where the coupling g reaches one.
needed = (sine2 / cosine) / g
critical_cosine = (-needed + np.sqrt(needed**2 + 4)) / 2
critical_angle = np.arccos(critical_cosine)
critical_w, critical_a = find_peak(
    lambda w: absorb_backed(w, critical_angle), LO)
assert critical_a > 0.99

print(f"TO energy: {TO:.4f} Ry = {TO * RY_CM:.1f} cm^-1")
print(f"LO energy: {LO:.4f} Ry = {LO * RY_CM:.1f} cm^-1")
print(f"damping gamma: {GAMMA:.4f} Ry")
print(f"eps_inf: {EPS_INF:.1f} (dimensionless)")
print(f"thickness: {D:.0f} bohr = {D * BOHR_NM:.2f} nm")
print(f"angle of incidence: {np.degrees(ANGLE):.0f} degrees")
print(f"speed of light: {C:.3f} Rydberg units")
print(f"k d at TO: {kd_to:.6f} (dimensionless)")
print(f"k d at LO: {kd_lo:.6f} (dimensionless)")
print(f"eps at TO: {epsilon(TO).real:.3f} + {epsilon(TO).imag:.3f} i")
print(f"eps at LO: {epsilon(LO).real:.4f} + {epsilon(LO).imag:.4f} i")
print(f"Im(-1/eps) at TO: {loss(TO):.5f} (dimensionless)")
print(f"Im(-1/eps) at LO: {loss(LO):.4f} (dimensionless)")
print(f"coupling g, metal-backed: {g:.5f} (dimensionless)")
print(f"metal, first-order LO absorptance 4g: {4 * g:.5f}")
print(f"metal, saturated formula: {4 * g / (1 + g)**2:.5f}")
print(f"metal, exact LO peak absorptance: {metal_a:.5f}")
print(f"metal, exact peak minus LO: {(metal_w - LO) / GAMMA:.1e} gamma")
print(f"metal, exact full width: {width:.4e} Ry")
print(f"metal, width formula: {GAMMA * (1 + g):.4e} Ry")
print(f"metal, exact absorptance at TO: {absorb_backed(TO):.3e}")
print(f"metal, LO-line tail at TO: {first_order_to:.3e}")
print(f"metal, third-order remainder at TO: {remainder:.3e}")
print(f"free, TO coupling u: {u_to:.5f} (dimensionless)")
print(f"free, LO coupling u: {u_lo:.5f} (dimensionless)")
print(f"free, first-order TO part 2u: {2 * u_to:.5f}")
print(f"free, first-order LO part 2u: {2 * u_lo:.5f}")
print(f"free, saturated TO part: {2 * u_to / (1 + u_to)**2:.5f}")
print(f"free, saturated LO part: {2 * u_lo / (1 + u_lo)**2:.5f}")
print(f"free, LO-line tail at TO: {tail_at_to:.2e}")
print(f"free, TO-line tail at LO: {tail_at_lo:.2e}")
print(f"free, exact TO peak absorptance: {free_to_a:.5f}")
print(f"free, exact LO peak absorptance: {free_lo_a:.5f}")
print(f"free, exact peak minus TO: {(free_to_w - TO) / GAMMA:.1e} gamma")
print(f"free, exact peak minus LO: {(free_lo_w - LO) / GAMMA:.1e} gamma")
print(f"free, heat share of E_x at TO: {100 * share_x_to:.2f} percent")
print(f"free, heat share of E_z at LO: {100 * share_z_lo:.2f} percent")
print(f"number of maxima, metal-backed: {maxima_metal}")
print(f"number of maxima, free: {maxima_free}")
print(f"number of maxima, free at normal incidence: {maxima_normal}")
print(f"s-polarized on metal, absorptance at TO: {s_to:.3e}")
print(f"s-polarized on metal, absorptance at LO: {s_lo:.3e}")
print(f"real metal, eps_m: {EPS_METAL.real:.0f} + {EPS_METAL.imag:.0f} i")
print(f"real metal, Z: {Z.real:.5f} + ({Z.imag:.5f}) i")
print(f"real metal, bare absorptance: {bare_a:.5f}")
print(f"real metal with film, LO peak absorptance: {real_a:.5f}")
print(f"real metal, exact peak minus LO: {(real_w - LO) / GAMMA:.1e} gamma")
print(f"real metal, E_x heat in film at TO: {heat_real_to[0]:.3e}")
print(f"real metal, formula for that heat: {tangential_formula:.3e}")
print(f"angle where g = 1: {np.degrees(critical_angle):.3f} degrees")
print(f"ideal metal, peak absorptance at that angle: {critical_a:.5f}")
print(f"ideal metal, peak minus LO at that angle: {(critical_w - LO) / GAMMA:.3f} gamma")
print("ALL CHECKS PASSED")
```

Printed output:

```
TO energy: 0.0040 Ry = 438.9 cm^-1
LO energy: 0.0050 Ry = 548.7 cm^-1
damping gamma: 0.0001 Ry
eps_inf: 4.0 (dimensionless)
thickness: 200 bohr = 10.58 nm
angle of incidence: 60 degrees
speed of light: 274.072 Rydberg units
k d at TO: 0.002919 (dimensionless)
k d at LO: 0.003649 (dimensionless)
eps at TO: 4.000 + 90.000 i
eps at LO: 0.0123 + 0.2215 i
Im(-1/eps) at TO: 0.01109 (dimensionless)
Im(-1/eps) at LO: 4.5000 (dimensionless)
coupling g, metal-backed: 0.02463 (dimensionless)
metal, first-order LO absorptance 4g: 0.09851
metal, saturated formula: 0.09384
metal, exact LO peak absorptance: 0.09383
metal, exact peak minus LO: 7.3e-05 gamma
metal, exact full width: 1.0246e-04 Ry
metal, width formula: 1.0246e-04 Ry
metal, exact absorptance at TO: 2.002e-04
metal, LO-line tail at TO: 1.942e-04
metal, third-order remainder at TO: 5.969e-06
free, TO coupling u: 0.06568 (dimensionless)
free, LO coupling u: 0.01231 (dimensionless)
free, first-order TO part 2u: 0.13135
free, first-order LO part 2u: 0.02463
free, saturated TO part: 0.11566
free, saturated LO part: 0.02403
free, LO-line tail at TO: 4.86e-05
free, TO-line tail at LO: 4.04e-04
free, exact TO peak absorptance: 0.11571
free, exact LO peak absorptance: 0.02444
free, exact peak minus TO: 7.7e-05 gamma
free, exact peak minus LO: -3.7e-04 gamma
free, heat share of E_x at TO: 99.96 percent
free, heat share of E_z at LO: 98.35 percent
number of maxima, metal-backed: 1
number of maxima, free: 2
number of maxima, free at normal incidence: 1
s-polarized on metal, absorptance at TO: 1.492e-06
s-polarized on metal, absorptance at LO: 7.174e-09
real metal, eps_m: -10000 + 5000 i
real metal, Z: 0.00217 + (-0.00920) i
real metal, bare absorptance: 0.01723
real metal with film, LO peak absorptance: 0.10940
real metal, exact peak minus LO: 3.5e-04 gamma
real metal, E_x heat in film at TO: 2.479e-04
real metal, formula for that heat: 2.482e-04
angle where g = 1: 89.059 degrees
ideal metal, peak absorptance at that angle: 0.99981
ideal metal, peak minus LO at that angle: 0.081 gamma
ALL CHECKS PASSED
```
